# Third-harmonic voltage of a self-heated resistor: a program that tests the result

```python
# Result under test: a resistor R = R0*(1 + alpha*theta), carrying
# I = I0*cos(omega*t), has third-harmonic voltage
#     V3 = (I0*R0*alpha/2) * (Theta2 + Theta4),
# which for weak self-heating becomes I0*R0*alpha*Theta2/2.
# theta: length-averaged temperature rise above the bath (K)
# Theta_n: complex peak amplitude of theta at n*omega; Theta0 is its mean
# alpha: temperature coefficient of resistance at bath temperature (1/K)
# Z(Omega): mean temperature amplitude per watt of uniform heating (K/W)
# The test system is a suspended tungsten line with cold ends. Its heat
# equation is integrated in time, without assuming a harmonic solution.

import numpy as np
from scipy import constants
from scipy.integrate import odeint

# Rough values for a tungsten film, and chosen dimensions (SI units).
# For this resistivity, Matthiessen's rule suggests alpha near 0.0024 1/K;
# the value 0.003 1/K is an assumption, and a real film's must be measured.
length, width, thickness = 100e-6, 500e-9, 200e-9
resistivity = 1.0e-7
alpha = 3.0e-3
conductivity = 80.0
heat_capacity = 2.6e6
bath_temperature = 300.0
current_peak = 2.0e-4
drive_frequency = 2.0e3
fast_frequency = 2.0e4

area = width * thickness
R0 = resistivity * length / area
diffusivity = conductivity / heat_capacity
relaxation_time = length**2 / (np.pi**2 * diffusivity)
P0 = current_peak**2 * R0 / 2

# Even number of intervals, with Simpson weights for the length average
intervals = 80
spacing = length / intervals
weights = np.ones(intervals + 1)
weights[1:-1:2] = 4
weights[2:-1:2] = 2
weights /= 3 * intervals


def harmonic(signal, order):
    """Complex peak amplitude from uniform samples of one drive period."""
    count = len(signal)
    phase = 2 * np.pi * order * np.arange(count) / count
    return 2 * np.mean(signal * np.exp(-1j * phase))


def simulate(current, frequency, feedback=True, source_resistance=None,
             curvature=0.0, surface_loss=0.0, pad_resistance=0.0):
    """Integrate the heated line and return voltage and temperature."""
    omega = 2 * np.pi * frequency
    period = 1 / frequency
    # End temperature relative to the adjacent node, from flux continuity
    edge = pad_resistance / (
        pad_resistance + spacing / (conductivity * area))

    def full_profile(interior):
        profile = np.empty(intervals + 1)
        profile[1:-1] = interior
        profile[0] = edge * interior[0]
        profile[-1] = edge * interior[-1]
        return profile

    def state(time, interior):
        profile = full_profile(interior)
        local_ratio = 1 + alpha * profile + curvature * profile**2
        resistance = R0 * (weights @ local_ratio)
        drive = current * np.cos(omega * time)
        if source_resistance is not None:
            drive *= ((source_resistance + R0)
                      / (source_resistance + resistance))
        return profile, local_ratio, resistance, drive

    def rate(time, interior):
        profile, local_ratio, resistance, drive = state(time, interior)
        heating = drive**2 * resistivity / area**2
        if feedback:
            heating = heating * local_ratio[1:-1]
        bend = (profile[2:] - 2 * profile[1:-1] + profile[:-2]) / spacing**2
        return (diffusivity * bend
                + (heating - surface_loss * interior) / heat_capacity)

    settling = int(np.ceil(25 * relaxation_time / period)) * period
    samples = 256
    times = np.concatenate(
        ([0.0], settling + period * np.arange(samples) / samples))
    solution = odeint(rate, np.zeros(intervals - 1), times, tfirst=True,
                      ml=1, mu=1, rtol=1e-9, atol=1e-10, mxstep=200000)
    voltage, temperature = [], []
    for time, interior in zip(times[1:], solution[1:]):
        profile, local_ratio, resistance, drive = state(time, interior)
        voltage.append(drive * resistance)
        temperature.append(weights @ profile)
    voltage, temperature = np.array(voltage), np.array(temperature)
    return {"V1": harmonic(voltage, 1), "V3": harmonic(voltage, 3),
            "T0": np.mean(temperature), "T2": harmonic(temperature, 2),
            "T4": harmonic(temperature, 4)}


def thermal_transfer(angular_frequency):
    """Closed form for the length-averaged response of the line."""
    half = np.sqrt(1j * angular_frequency / diffusivity) * length / 2
    return ((1 - np.tanh(half) / half)
            / (1j * angular_frequency * heat_capacity * length * area))


omega = 2 * np.pi * drive_frequency
Z0 = length / (12 * conductivity * area)
Z2 = thermal_transfer(2 * omega)
Z4 = thermal_transfer(4 * omega)

# Thermal response with heating at fixed resistance, at two frequencies
fixed = simulate(current_peak, drive_frequency, feedback=False)
fast = simulate(current_peak, fast_frequency, feedback=False)
Z_fast = thermal_transfer(4 * np.pi * fast_frequency)
assert abs(fixed["T0"] / (P0 * Z0) - 1) < 1e-4
# These tolerances cover the finite spatial grid
assert abs(fixed["T2"] / (P0 * Z2) - 1) < 5e-4
assert abs(fast["T2"] / (P0 * Z_fast) - 1) < 1e-3

# Leading third-harmonic formula against the simulated voltage
V3_leading = alpha * R0**2 * current_peak**3 * Z2 / 4
assert abs(fixed["V3"] / V3_leading - 1) < 5e-4

# Full electrothermal feedback: its error must shrink as current squared
base = simulate(current_peak, drive_frequency)
half_drive = simulate(current_peak / 2, drive_frequency)
error_full = abs(base["V3"] / V3_leading - 1)
error_half = abs(half_drive["V3"] / (V3_leading / 8) - 1)
assert error_full < 0.03
assert 3.6 < error_full / error_half < 4.4
current_ratio = abs(base["V3"] / half_drive["V3"])
assert abs(current_ratio / 8 - 1) < 0.02

# Strong heating, where Theta4 cannot be dropped. The exact relations for V3
# and V1 are Fourier identities for any periodic theta, so their assertions
# check the code and not the thermal model.
strong_current = 5 * current_peak
strong = simulate(strong_current, drive_frequency)
strong_scale = strong_current * R0 * alpha / 2
strong_exact = strong_scale * (strong["T2"] + strong["T4"])
strong_short = strong_scale * strong["T2"]
strong_V1 = strong_current * R0 * (
    1 + alpha * strong["T0"] + alpha * strong["T2"] / 2)
assert abs(strong["V3"] / strong_exact - 1) < 1e-8
assert abs(strong["V1"] / strong_V1 - 1) < 1e-8
strong_error = abs(strong_short / strong["V3"] - 1)
assert strong_error > 0.02

# Size of Theta4: the estimate ignores the temperature profile
fourth_ratio = abs(base["T4"] / base["T2"])
fourth_estimate = alpha * P0 * abs(Z4) / 2
assert 0.9 < fourth_ratio / fourth_estimate < 1.4

# Source-resistance factor, tested where it is far from 1 and heating is weak
weak = simulate(current_peak / 4, drive_frequency)
matched = simulate(current_peak / 4, drive_frequency, source_resistance=R0)
matched_ratio = abs(matched["V3"] / weak["V3"])
assert abs(matched_ratio / 0.5 - 1) < 0.005

# Neglected effects for the example. The pad estimate assumes radial flow from
# a half circle. It omits the crowding of heat flow at the mouth of the line,
# so the pad resistance and its effect on V3 come out somewhat low.
cold_radius = 20e-6
pad_resistance = (np.log(cold_radius / (width / 2))
                  / (np.pi * conductivity * thickness))
pads = simulate(current_peak, drive_frequency, pad_resistance=pad_resistance)
pad_rise = P0 * pad_resistance / 2
assert abs((pads["T0"] - base["T0"]) / pad_rise - 1) < 0.10

radiative_coefficient = 4 * constants.Stefan_Boltzmann * bath_temperature**3
surface_loss = radiative_coefficient * 2 * (width + thickness) / area
radiating = simulate(current_peak, drive_frequency, surface_loss=surface_loss)

# The electrical relation holds for any periodic theta, whatever the heat
# paths, so these assertions check only the code
scale = current_peak * R0 * alpha / 2
for case in (pads, radiating):
    assert abs(case["V3"] / (scale * (case["T2"] + case["T4"])) - 1) < 1e-8

curvature = 1.0e-6
curved = simulate(current_peak, drive_frequency, curvature=curvature)
source_resistance = 1.0e4
real_source = simulate(current_peak, drive_frequency,
                       source_resistance=source_resistance)


def change_percent(case):
    return 100 * (abs(case["V3"] / base["V3"]) - 1)


inferred = 2 * abs(base["V3"]) / (alpha * abs(base["V1"]))
inferred_nominal = 2 * abs(base["V3"]) / (alpha * current_peak * R0)
true_T2 = abs(base["T2"])
lorenz_theory = np.pi**2 / 3 * (constants.k / constants.e)**2
lorenz_line = conductivity * resistivity / bath_temperature
noise = np.sqrt(4 * constants.k * bath_temperature * R0)
density = current_peak / area

print("INPUTS (tungsten film values are rough)")
print(f"length = {length*1e6:.0f} um")
print(f"width = {width*1e9:.0f} nm, thickness = {thickness*1e9:.0f} nm")
print(f"resistivity = {resistivity*1e8:.1f} uOhm cm")
print(f"temperature coefficient alpha = {alpha:.4f} 1/K")
print(f"thermal conductivity = {conductivity:.0f} W/(m K)")
print(f"heat capacity = {heat_capacity/1e6:.1f} J/(cm3 K)")
print(f"bath temperature = {bath_temperature:.0f} K")
print(f"peak current = {current_peak*1e3:.2f} mA")
print(f"drive frequency = {drive_frequency/1e3:.1f} kHz")
print("LINE AND LEADING-ORDER PREDICTION")
print(f"resistance R0 = {R0:.1f} Ohm")
print(f"mean power P0 = {P0*1e6:.3f} uW")
print(f"thermal relaxation time = {relaxation_time*1e6:.1f} us")
print(f"Z(0) = {Z0/1e6:.4f} K/uW")
print(f"|Z(2 omega)| = {abs(Z2)/1e6:.4f} K/uW")
print(f"phase of Z(2 omega) = {np.degrees(np.angle(Z2)):.2f} deg")
print(f"predicted Theta0 = {P0*Z0:.4f} K")
print(f"predicted |Theta2| = {P0*abs(Z2):.4f} K")
print(f"nominal voltage I0*R0 = {current_peak*R0*1e3:.3f} mV peak")
print(f"predicted |V3| = {abs(V3_leading)*1e6:.3f} uV peak")
print("FULL SIMULATION")
print(f"Theta0 = {base['T0']:.4f} K")
print(f"|Theta2| = {true_T2:.4f} K")
print(f"|Theta4| = {abs(base['T4'])*1e3:.3f} mK")
print(f"|V1| = {abs(base['V1'])*1e3:.4f} mV peak")
print(f"|V3| = {abs(base['V3'])*1e6:.3f} uV peak")
print(f"|V3| = {abs(base['V3'])*1e6/np.sqrt(2):.3f} uV rms")
print(f"phase of V3 = {np.degrees(np.angle(base['V3'])):.2f} deg")
print(f"|Theta2| inferred with V1 = {inferred:.4f} K")
print(f"|Theta2| inferred with I0*R0 = {inferred_nominal:.4f} K")
print(f"error using V1 = {100*(inferred/true_T2-1):.3f} %")
print(f"error using I0*R0 = {100*(inferred_nominal/true_T2-1):.3f} %")
print("TESTS OF THE LAW")
print(f"V3 ratio when current doubles = {current_ratio:.4f}")
print(f"leading-formula error, full current = {100*error_full:.3f} %")
print(f"leading-formula error, half current = {100*error_half:.3f} %")
print(f"|Theta4/Theta2| = {100*fourth_ratio:.3f} %")
print(f"estimate of that ratio = {100*fourth_estimate:.3f} %")
print(f"strong-drive current = {strong_current*1e3:.2f} mA peak")
print(f"strong drive, error without Theta4 = {100*strong_error:.2f} %")
print(f"V3 factor for source resistance R0 = {matched_ratio:.4f}")
print(f"|Theta2| at {fast_frequency/1e3:.0f} kHz = {abs(fast['T2']):.4f} K")
print(f"its phase = {np.degrees(np.angle(fast['T2'])):.2f} deg")
print("NEGLECTED EFFECTS: CHANGE OF |V3|")
print(f"pad resistance, half-circle estimate = {pad_resistance/1e6:.4f} K/uW")
print(f"pads cold beyond {cold_radius*1e6:.0f} um: {change_percent(pads):+.3f} %")
print(f"black-body radiation: {change_percent(radiating):+.3f} %")
print(f"R(T) curvature {curvature:.1e} 1/K2: {change_percent(curved):+.3f} %")
print(f"source of {source_resistance/1e3:.0f} kOhm: "
      f"{change_percent(real_source):+.3f} %")
print(f"Lorenz ratio, line/theory = {lorenz_line/lorenz_theory:.3f}")
print(f"Johnson noise = {noise*1e9:.3f} nV/sqrt(Hz)")
print(f"peak current density = {density/1e10:.3f} MA/cm2")
print("every check passed")
```

Printed output:

```
INPUTS (tungsten film values are rough)
length = 100 um
width = 500 nm, thickness = 200 nm
resistivity = 10.0 uOhm cm
temperature coefficient alpha = 0.0030 1/K
thermal conductivity = 80 W/(m K)
heat capacity = 2.6 J/(cm3 K)
bath temperature = 300 K
peak current = 0.20 mA
drive frequency = 2.0 kHz
LINE AND LEADING-ORDER PREDICTION
resistance R0 = 100.0 Ohm
mean power P0 = 2.000 uW
thermal relaxation time = 32.9 us
Z(0) = 1.0417 K/uW
|Z(2 omega)| = 0.8032 K/uW
phase of Z(2 omega) = -39.00 deg
predicted Theta0 = 2.0833 K
predicted |Theta2| = 1.6065 K
nominal voltage I0*R0 = 20.000 mV peak
predicted |V3| = 48.194 uV peak
FULL SIMULATION
Theta0 = 2.1038 K
|Theta2| = 1.6257 K
|Theta4| = 3.153 mK
|V1| = 20.1640 mV peak
|V3| = 48.819 uV peak
|V3| = 34.520 uV rms
phase of V3 = -39.32 deg
|Theta2| inferred with V1 = 1.6141 K
|Theta2| inferred with I0*R0 = 1.6273 K
error using V1 = -0.716 %
error using I0*R0 = 0.099 %
TESTS OF THE LAW
V3 ratio when current doubles = 8.0781
leading-formula error, full current = 1.412 %
leading-formula error, half current = 0.349 %
|Theta4/Theta2| = 0.194 %
estimate of that ratio = 0.162 %
strong-drive current = 1.00 mA peak
strong drive, error without Theta4 = 4.98 %
V3 factor for source resistance R0 = 0.4994
|Theta2| at 20 kHz = 0.2627 K
its phase = -79.54 deg
NEGLECTED EFFECTS: CHANGE OF |V3|
pad resistance, half-circle estimate = 0.0872 K/uW
pads cold beyond 20 um: +2.975 %
black-body radiation: -0.064 %
R(T) curvature 1.0e-06 1/K2: +0.195 %
source of 10 kOhm: -1.026 %
Lorenz ratio, line/theory = 1.092
Johnson noise = 1.287 nV/sqrt(Hz)
peak current density = 0.200 MA/cm2
every check passed
```
